\textbf{Lecturer:} Take $N$ spins $1/2$, measured in units of $\hbar$, on a connected lattice of equivalent sites with $z\ge 2$ nearest neighbours each. In zero applied field,
\begin{equation}
H=-2J\sum_{\langle ik\rangle}\mathbf S_i\cdot\mathbf S_k ,\qquad J>0,
\label{eq:H}
\end{equation}
with each bond counted once. The order parameter is $m=\langle S_i^{\parallel}\rangle$, the mean spin along the magnetisation axis. For $T>0$ we abbreviate
\begin{equation}
j=\frac{2J}{k_BT},\qquad a=1+e^{-j},\qquad D=3+e^{-j}.
\end{equation}
We shall find the Curie temperature $T_c$, or $j_c=2J/k_BT_c$, in the constant-coupling and Oguchi pair approximations, first from effective fields and then from a free energy.

\section*{First route: effective fields}

\textbf{Student:} The partition function of a pair is a finite sum of exponentials. How can it give a transition?

\textbf{Lecturer:} Through a self-consistent field. Replace each neighbour outside a cluster by a term $-k_BT\lambda S^{\parallel}$ acting on the spin to which it was bonded. A single spin has $z$ such neighbours, so its mean is
\begin{equation}
m_1=\tfrac12\tanh\frac{z\lambda}{2}.
\label{eq:m1}
\end{equation}
Each member of a pair has $z-1$ of them, so
\begin{equation}
\frac{H_2}{k_BT}=-j\,\mathbf S_1\cdot\mathbf S_2-x\,(S_1^{\parallel}+S_2^{\parallel}),\qquad x=(z-1)\lambda .
\end{equation}
The product $\mathbf S_1\cdot\mathbf S_2$ equals $1/4$ in the triplet and $-3/4$ in the singlet. Apart from a common factor $e^{j/4}$, the triplet weights are $e^{x},1,e^{-x}$ and the singlet weight is $e^{-j}$. The mean per spin is therefore
\begin{equation}
m_2(x)=\frac{\sinh x}{a+2\cosh x}=\frac{x}{D}+O(x^3).
\label{eq:m2}
\end{equation}

\textbf{Student:} That is one equation for two unknowns, $m$ and $\lambda$.

\textbf{Lecturer:} The two approximations differ in the second equation. Constant coupling demands that a spin have the same mean in either cluster, $m_1=m_2$. Cross-multiplying gives
\begin{equation}
a\sinh\frac{z\lambda}{2}=2\sinh x\cosh\frac{z\lambda}{2}-2\cosh x\sinh\frac{z\lambda}{2}
=2\sinh\frac{(z-2)\lambda}{2}.
\end{equation}
Besides $\lambda=0$, the solutions are those of
\begin{equation}
1+e^{-j}=\frac{2\sinh[(z-2)\lambda/2]}{\sinh(z\lambda/2)} .
\label{eq:branch}
\end{equation}
As $\lambda\to0$ the right side tends to $2(z-2)/z$. An ordered solution thus branches off at $e^{-j_c}=(z-4)/z$, that is,
\begin{equation}
\frac{2J}{k_BT_c}=\ln\frac{z}{z-4},\qquad z>4 .
\label{eq:cc}
\end{equation}

\textbf{Student:} For $z\le4$ you have excluded a branch starting at $\lambda=0$. The magnetisation could still jump to a finite value.

\textbf{Lecturer:} Equation~\eqref{eq:branch} excludes that too. Its right side is even in $\lambda$ and vanishes identically for $z=2$. For $z>2$ and $\lambda>0$ its logarithmic derivative is
\begin{equation}
\frac{z-2}{2}\coth\frac{(z-2)\lambda}{2}-\frac z2\coth\frac{z\lambda}{2}<0,
\end{equation}
because $t\coth t$ increases for $t>0$. The right side therefore falls from $2(z-2)/z$ to zero. For $z\le4$ it stays below $1$, while the left side exceeds $1$, so there is no ordered solution at any $T>0$. For $z>4$ there is one positive solution below $T_c$ and none above. On the square lattice, $z=4$, the equation reads $1+e^{-j}=1/\cosh\lambda$.

\textbf{Student:} And Oguchi's second equation?

\textbf{Lecturer:} It replaces each outside spin in \eqref{eq:H} by its mean. The bond becomes $-2JmS^{\parallel}$, so $\lambda=jm$ and
\begin{equation}
m=m_2\big((z-1)jm\big).
\label{eq:ogself}
\end{equation}
The function $m_2$ is bounded and vanishes at zero. Since $1<a<2$, it is concave for $x>0$:
\begin{equation}
m_2''(x)=\frac{(a^2-8-2a\cosh x)\sinh x}{(a+2\cosh x)^3}<0 .
\end{equation}
Hence \eqref{eq:ogself} has a positive solution precisely when the initial slope $(z-1)j/D$ exceeds $1$. The threshold is
\begin{equation}
3+e^{-j_c}=(z-1)\,j_c .
\label{eq:og}
\end{equation}
As $j_c$ grows, the left side falls from $4$ and the right side rises from zero without bound. There is one root for every $z\ge2$, including $z=4$.

\section*{Second route: a free energy without fields}

\textbf{Student:} You put those fields in by hand. Can you reach \eqref{eq:cc} and \eqref{eq:og} without them?

\textbf{Lecturer:} Yes, by minimising a free energy over the state of a pair. Let its density matrix be invariant under exchange of the two spins and under rotations about the magnetisation axis. It is then diagonal in the triplet and singlet states, with probabilities
\begin{equation}
p_\pm=u\pm m,\qquad p_0=1-2u-s,\qquad p_{\rm singlet}=s .
\end{equation}
Each spin is up or down with probability $\tfrac12\pm m$. In units of $k_B$, the entropies of a spin and a pair are
\begin{equation}
\sigma_1=-\sum_\pm(\tfrac12\pm m)\ln(\tfrac12\pm m)=\ln2-2m^2-\tfrac43m^4+O(m^6),
\label{eq:s1}
\end{equation}
\begin{equation}
\sigma_2=-p_+\ln p_+-p_-\ln p_--p_0\ln p_0-s\ln s .
\end{equation}
The bond energy is $2J(s-\tfrac14)$, so the pair's free energy divided by $k_BT$ is
\begin{equation}
\phi=j\,(s-\tfrac14)-\sigma_2 .
\end{equation}

\textbf{Student:} You cannot just add these up. The pairs overlap, and each spin's entropy would be counted $z$ times.

\textbf{Lecturer:} There are two ways to deal with that. For constant coupling, give each site the entropy $\sigma_1$ and each of the $Nz/2$ bonds the correlation correction $\sigma_2-2\sigma_1$. The entropy per site is then
\begin{equation}
\sigma=\frac z2\,\sigma_2-(z-1)\,\sigma_1 ,
\label{eq:entropy}
\end{equation}
and $f=F/Nk_BT$ becomes
\begin{equation}
f_{\rm CC}=\frac z2\,\phi+(z-1)\,\sigma_1 .
\label{eq:fcc}
\end{equation}
For Oguchi's approximation, cover the lattice with $N/2$ disjoint pairs and take the product of their identical density matrices. Their entropies add. Each of the remaining $N(z-1)/2$ bonds joins uncorrelated spins and has energy $-2Jm^2$, so
\begin{equation}
f_{\rm O}=\frac12\,\phi-\frac{z-1}{2}\,j\,m^2 .
\label{eq:fo}
\end{equation}

\textbf{Student:} Each has three variables. An expansion in $m$ at fixed $s$ and $u$ would miss the response of the correlations.

\textbf{Lecturer:} So we minimise over $s$ and $u$ first. They enter through the convex function $\phi$ alone, with a positive coefficient in both cases. The condition $\partial\phi/\partial s=0$ gives $s=e^{-j}p_0$, hence $p_0=(1-2u)/a$ and
\begin{equation}
\phi=-\frac j4+\sum_\pm(u\pm m)\ln(u\pm m)+(1-2u)\ln\frac{1-2u}{a}.
\label{eq:phiu}
\end{equation}
At $m=0$ the minimum lies at $u=1/D$, with value $\phi_0=-j/4-\ln D$. Put $u=1/D+\delta$ and count $\delta$ as of order $m^2$:
\begin{equation}
\phi=\phi_0+Dm^2+\frac{D^2}{a}\,\delta^2-D^2m^2\delta+\frac{D^3}{6}\,m^4+O(m^6).
\end{equation}
The minimum is at $\delta=am^2/2$, which confirms the counting. With $a=D-2$,
\begin{equation}
\phi=\phi_0+Dm^2+\frac{D^2(6-D)}{12}\,m^4+O(m^6).
\label{eq:phim}
\end{equation}
Insert \eqref{eq:s1} and \eqref{eq:phim} into \eqref{eq:fcc} and \eqref{eq:fo}. Both take the Landau form $f=f_0+Am^2+Bm^4+O(m^6)$, with
\begin{equation}
A_{\rm CC}=\frac{zD}{2}-2(z-1)=\frac{z\,e^{-j}-(z-4)}{2},
\label{eq:Acc}
\end{equation}
\begin{equation}
A_{\rm O}=\frac{3+e^{-j}-(z-1)j}{2}.
\end{equation}
The state $m=0$ loses stability where $A$ changes sign. The condition $A_{\rm CC}=0$ is \eqref{eq:cc}, and $A_{\rm O}=0$ is \eqref{eq:og}. For $z\le4$, $A_{\rm CC}$ is positive at every $T>0$.

\textbf{Student:} A continuous transition also needs $B>0$.

\textbf{Lecturer:} Since $3<D<4$, the coefficient $B_{\rm O}=D^2(6-D)/24$ is positive. At the constant-coupling transition $D=4(z-1)/z$, so
\begin{equation}
B_{\rm CC}=\frac{zD^2(6-D)}{24}-\frac43(z-1)=\frac{4(z-1)(z-2)}{3z^2}>0 .
\end{equation}
In both cases a minimum with $m^2\simeq-A/2B$ grows continuously from zero below $T_c$.

\section*{What each route assumes}

\textbf{Student:} Neither derivation used the other. What did each put in?

\textbf{Lecturer:} Both start from \eqref{eq:H} and a uniform magnetisation. The first assumes that the surroundings act as a static field along the axis, with equal and additive contributions from the outside neighbours, and that the pair keeps the bare coupling $J$. Constant coupling adds that the same $\lambda$ serves both clusters and gives them the same mean spin. Oguchi's approximation adds $\lambda=jm$ instead.

The second route assumes the two symmetries of the pair state. Constant coupling adds the entropy \eqref{eq:entropy}, which has no correction for clusters of three or more sites. Oguchi's approximation adds a covering by disjoint pairs with no correlation between them.

\textbf{Student:} Then why do such different premises agree?

\textbf{Lecturer:} The minimisation generates the fields. In \eqref{eq:phiu}, $\partial\phi/\partial u=0$ gives $p_+p_-=p_0^2$, so we may write $p_\pm=p_0e^{\pm x}$. Together with $s=e^{-j}p_0$, these are the weights behind \eqref{eq:m2}, bare coupling included. Also $d\phi/dm=\ln(p_+/p_-)=2x$. Define $y$ by $m=\tfrac12\tanh(y/2)$, so that $d\sigma_1/dm=-y$. Then
\begin{equation}
\frac{df_{\rm CC}}{dm}=zx-(z-1)y,\qquad \frac{df_{\rm O}}{dm}=x-(z-1)jm .
\end{equation}
The first vanishes when $x=(z-1)\lambda$ and $y=z\lambda$ for a common $\lambda$, which is $m_1=m_2$. The second vanishes when \eqref{eq:ogself} holds. The routes therefore share all their solutions. In particular, for $z\le4$ the function $f_{\rm CC}$ has no stationary point with $m\ne0$, and $m=0$ is its global minimum.

\textbf{Student:} Are both free energies upper bounds on the true one?

\textbf{Lecturer:} The function $f_{\rm O}$ is evaluated on a density matrix of the whole lattice, so the Gibbs variational principle makes it an upper bound. That argument does not cover $f_{\rm CC}$. For $z=4$, $m=0$ and $T\to0$, the singlet probability vanishes and \eqref{eq:entropy} tends to $2\ln3-3\ln2=\ln(9/8)$. But a lattice state with every bond in the triplet is symmetric under all permutations of the spins. It lies in a space of $N+1$ dimensions, so its entropy per site is at most $N^{-1}\ln(N+1)$, which tends to zero.

\textbf{Student:} What do the two approximations give in numbers?

\textbf{Lecturer:} Equations \eqref{eq:cc} and \eqref{eq:og} give these values of $k_BT_c/J$:

\begin{center}
\begin{tabular}{ccc}
\hline
$z$ & constant coupling & Oguchi \\
\hline
4 & no order & 1.80 \\
6 & 1.82 & 2.86 \\
8 & 2.89 & 3.89 \\
12 & 4.93 & 5.92 \\
\hline
\end{tabular}
\end{center}

For a model square-lattice layer with an assumed $J/k_B$ of 10~K, Oguchi's equation has the root 1.110 and gives a $T_c$ of 18.0~K. In constant coupling the same layer remains paramagnetic. A weak field that adds $-bm$ to $f$ induces $m=b/2A_{\rm CC}=be^{j}/4$, by \eqref{eq:Acc}. At Oguchi's $T_c$ this response is finite, 3.03 times the free-spin value $b/4$.

\textbf{Student:} The Mermin--Wagner theorem forbids spontaneous magnetisation at $T>0$ for isotropic Heisenberg exchange of finite range in one or two dimensions. That rules out Oguchi's transition in the layer. Does constant coupling recognise the dimension?

\textbf{Lecturer:} No. The lattice enters both approximations through $z$ alone. The triangular layer and the simple cubic lattice both have $z=6$, so \eqref{eq:cc} gives both a $k_BT_c/J$ of 1.82, although the theorem forbids order in the triangular layer. The absence of order on the square lattice in constant coupling follows from its coordination number, $z=4$.